\section*{Model, conventions and statement}

\paragraph{The sample.} $N$ two-level atoms are at rest in free space, with transition frequency $\omega=ck$, wavelength $\lambda=2\pi/k$ and a real dipole matrix element $d$ along $x$. They fill a cylinder $0\le z\le L$ of radius $a$ and cross-section $A=\pi a^2$ with uniform mean density $n=N/(AL)$. The dipoles are thus perpendicular to the axis. Units are SI, $\Gamma$ is the decay rate of the excited population of one isolated atom, and $\operatorname{sinc}y=\sin y/y$. The Fresnel number is defined as
\begin{equation}
\mathcal F=\frac{A}{\lambda L}=\frac{ka^2}{2L}.
\end{equation}
A sample is called wide if $\mathcal F\gg1$ and a needle if $\mathcal F\ll1$. An elongated cloud can be either, since $a\ll L\ll\pi a^2/\lambda$ describes a sample that is both long and wide.

\paragraph{The state.} The excitation is shared equally by all atoms and carries the phase $e^{ikz}$ of a resonant plane wave along the axis. It is present throughout the sample at $t=0$, when the field is empty. The shape factor $\mu$ is defined by writing the collective part of the initial decay rate of a weak excitation as $N\mu\Gamma$, for $N\gg1$. ``Initial'' means after light has crossed the sample but before the state has changed appreciably.

\paragraph{What is to be shown.} For $kL\gg1$ and $ka\gg1$,
\begin{equation}\label{eq:mu}
\mu\simeq\mu_{\rm w}=\frac{3\lambda^2}{8\pi A}\quad(\mathcal F\gg1),\qquad
\mu\simeq\mu_{\rm n}=\frac{3\lambda}{8L}\quad(\mathcal F\ll1).
\end{equation}
The wide sample has the collective decay time $\tau_R$ and the Arecchi--Courtens cooperation time $\tau_C$,
\begin{equation}\label{eq:times}
\tau_R=\frac{1}{N\mu_{\rm w}\Gamma}=\frac{8\pi}{3n\lambda^2L\Gamma},\qquad
\tau_C=\sqrt{\frac{\tau_RL}{c}}=\sqrt{\frac{8\pi}{3n\lambda^2c\Gamma}}.
\end{equation}
The numerical factor in $\tau_C$ is fixed by the following convention: before light has crossed the sample, the fraction of a weak excitation handed collectively to the field begins as $(t/\tau_C)^2$.

\section*{First derivation: a sum over photon modes}

\paragraph{One atom fixes the angular weight.} In the dipole and rotating-wave approximations, a mode of wave vector $\mathbf k'$ and polarization $\boldsymbol\epsilon$ in a quantization volume $V$ couples to the atoms through $\hbar g\,\hat a^\dagger S+{\rm h.c.}$, where
\begin{equation}
S=\sum_j e^{-i\mathbf k'\cdot\mathbf r_j}\sigma_j,\qquad
|g|^2=\frac{ck'd^2\epsilon_x^2}{2\varepsilon_0\hbar V}.
\end{equation}
Here $\hat a^\dagger$ creates a photon and $\sigma_j$ lowers atom $j$. For a direction $\mathbf e=\mathbf k'/k'$ the two polarizations give $\sum\epsilon_x^2=1-e_x^2$. At resonance there are $Vk^2/(8\pi^3c)$ wave vectors per unit solid angle and unit angular frequency. The final atomic states all have the same energy and are summed by completeness. Fermi's golden rule then gives the photon emission rate
\begin{equation}
R=\frac{k^3d^2}{8\pi^2\varepsilon_0\hbar}\int d\Omega\,(1-e_x^2)\,\langle S^\dagger S\rangle .
\end{equation}
For one excited atom $\langle S^\dagger S\rangle=1$, and the angular integral is $8\pi/3$. Hence $\Gamma=k^3d^2/(3\pi\varepsilon_0\hbar)$ and
\begin{equation}\label{eq:R}
R=\Gamma\int d\Omega\,D(\mathbf e)\,\langle S^\dagger S\rangle,\qquad
D(\mathbf e)=\frac{3}{8\pi}(1-e_x^2),
\end{equation}
where the dipole pattern $D$ integrates to one.

\paragraph{Where the structure factor enters.} Take the equal superposition of all $\binom Nm$ ways of exciting $m$ atoms, each excited atom carrying the factor $e^{ikz_j}$. Then $\langle\sigma_j^\dagger\sigma_j\rangle=m/N$. For $j\ne l$, the operator $\sigma_j^\dagger\sigma_l$ acts on the $\binom{N-2}{m-1}$ configurations in which $l$ is excited and $j$ is not. The ratio of the two binomial coefficients is $m(N-m)/[N(N-1)]$, so
\begin{equation}\label{eq:SS}
\langle S^\dagger S\rangle=m+\frac{m(N-m)}{N(N-1)}\sum_{j\ne l}e^{i\mathbf q\cdot(\mathbf r_j-\mathbf r_l)},\qquad
\mathbf q=\mathbf k'-k\hat{\mathbf z}.
\end{equation}
For $m=1$ this is the structure factor $N^{-1}|\sum_je^{i\mathbf q\cdot\mathbf r_j}|^2$.

\paragraph{Two averages are taken.} The first is over positions, which are taken to be independent and uniformly distributed. Each of the $N(N-1)$ terms in the sum then averages to $|\Phi(\mathbf q)|^2$, where $\Phi$ is the mean of $e^{i\mathbf q\cdot\mathbf r}$ over the cylinder. The second is the average over directions in Eq.~\eqref{eq:R}. Together they give
\begin{equation}\label{eq:rate}
R=\Gamma m\,[1+\mu(N-m)],\qquad
\mu=\int d\Omega\,D(\mathbf e)\,|\Phi(\mathbf q)|^2 .
\end{equation}
Since $|\Phi|\le1$, the shape factor lies between zero and one. A sample much smaller than $\lambda$ has $\Phi\to1$ and $\mu\to1$, and one excitation decays at $N\Gamma$. In an extended sample it decays at $\Gamma+(N-1)\mu\Gamma$. The replacement of $N\Gamma$ by $N\mu\Gamma$ therefore concerns the pair terms. The single-atom term survives unchanged, and the pair terms outweigh it when $N\mu\gg1$.

\paragraph{The cylinder reduces to one integral.} The mean over $z$ contributes $\operatorname{sinc}^2(q_zL/2)$ to $|\Phi|^2$. The mean over the disc contributes $B(q_\perp a)$, with $B(v)=[2J_1(v)/v]^2$ and $J_\nu$ a Bessel function. Let $\theta$ be the polar angle and $u=1-\cos\theta$, so that $q_z=-ku$ and $q_\perp^2=k^2u(2-u)$. The azimuthal integral of $D$ is $\tfrac38(1+\cos^2\theta)$, and
\begin{equation}\label{eq:full}
\mu=\frac38\int_0^2du\,(2-2u+u^2)\,\operatorname{sinc}^2\!\Big(\frac{kLu}{2}\Big)\,B\big(ka\sqrt{u(2-u)}\big).
\end{equation}
The factor $B$ equals one in both axial directions. In the backward direction, $u=2$, it is multiplied by $\operatorname{sinc}^2kL\le(kL)^{-2}$. The phase $e^{ikz}$ thus selects the forward lobe of a long sample.

\paragraph{The small-angle step is a limit.} Put $y=kLu/2$ and let $kL\to\infty$ at fixed $\mathcal F$. The squared argument of $B$ is $8\mathcal Fy\,(1-y/kL)$, and the integrand is bounded by $2\operatorname{sinc}^2y$, which is integrable. By dominated convergence the leading term is
\begin{equation}\label{eq:y}
\mu=\frac{3}{2kL}\int_0^\infty dy\,\operatorname{sinc}^2y\;B\big(\sqrt{8\mathcal Fy}\big).
\end{equation}
The substitution $v^2=8\mathcal Fy$, together with $\mu_{\rm w}=3/(2k^2a^2)$, turns this into
\begin{equation}\label{eq:h1}
\mu=\mu_{\rm w}h_1(\mathcal F),\qquad
h_1(\mathcal F)=2\int_0^\infty\frac{dv}{v}\,J_1^2(v)\,\operatorname{sinc}^2\!\Big(\frac{v^2}{8\mathcal F}\Big).
\end{equation}

\paragraph{The two limits.} For $\mathcal F\to\infty$ the sinc in Eq.~\eqref{eq:h1} tends to one. The remaining integrand $2J_1^2/v$ is the derivative of $-(J_0^2+J_1^2)$, so $h_1\to1$ and $\mu\to\mu_{\rm w}$. With $N=nAL$ the area cancels from $N\mu_{\rm w}\Gamma$, which gives $\tau_R$ in Eq.~\eqref{eq:times}.

For $\mathcal F\to0$ the factor $B$ in Eq.~\eqref{eq:y} tends to one. The integral of $\operatorname{sinc}^2y$ is $\pi/2$, because $u\ge0$ admits half of the symmetric peak. Hence $\mu\to3\pi/(4kL)=\mu_{\rm n}$, or $h_1\to\pi\mathcal F$. Each limit was reached by raising a factor to its maximum, so both are upper bounds: $h_1\le\min(1,\pi\mathcal F)$.

\paragraph{What the numerical factors mean.} Both results are the forward value $3/(8\pi)$ of the dipole pattern times a solid angle, $\lambda^2/A$ for the wide sample and $\pi\lambda/L$ for the needle. The disc cuts off the emission at angles of order $1/(ka)$, and the length cuts it off at angles of order $(kL)^{-1/2}$. The narrower cone decides. The needle's collective rate is $N\mu_{\rm n}\Gamma=3\lambda\Gamma An/8=\pi\mathcal F/\tau_R$, which at fixed density and radius does not grow with length.

\paragraph{The cooperation time lies off the resonant shell.} The golden rule uses the coupling at one frequency. To reach times shorter than $L/c$, take $m=1$, $N\gg1$ and a wide sample, and repeat the mode count at frequency $\omega+\delta$. Let $W(\delta)$ be the pair part of $\sum|g|^2\langle S^\dagger S\rangle$ per unit angular frequency, so that $2\pi W(0)=1/\tau_R$. At small angles $q_z=\delta/c-q_\perp^2/(2k)$. The second term drops out of the sinc for $\mathcal F\to\infty$, as above. The coupling and the mode density are evaluated at resonance, on the premise $|\delta|\ll\omega$. The transverse integral is then unchanged, and
\begin{equation}
W(\delta)=\frac{1}{2\pi\tau_R}\operatorname{sinc}^2\!\Big(\frac{\delta L}{2c}\Big).
\end{equation}
Its Fourier transform is a triangle that ends at the transit time,
\begin{equation}
M(t)=\int d\delta\,W(\delta)e^{-i\delta t}=\frac{c}{\tau_RL}\Big(1-\frac{c|t|}{L}\Big)\quad(|t|\le L/c),
\end{equation}
with $M=0$ at larger $|t|$. In lowest-order perturbation theory the collective emission probability is
\begin{equation}
P(t)=\int d\delta\,W(\delta)\,\frac{4\sin^2(\delta t/2)}{\delta^2}=2\int_0^t dt'\,(t-t')M(t').
\end{equation}
Inserting the triangle gives
\begin{equation}\label{eq:P}
P(t)=\begin{cases}\dfrac{c\,t^2}{\tau_RL}\Big(1-\dfrac{ct}{3L}\Big),&t\le L/c,\\[2ex]
\dfrac{1}{\tau_R}\Big(t-\dfrac{L}{3c}\Big),&t\ge L/c.\end{cases}
\end{equation}
The first line begins as $(t/\tau_C)^2$ with $\tau_C^2=\tau_RL/c$, which completes Eq.~\eqref{eq:times}. The height of the coupling spectrum thus fixes $1/\tau_R$, and its area $M(0)$ is $1/\tau_C^2$. At fixed density the height grows as $L$ and the width falls as $1/L$, so $\tau_C$ is independent of length.

\section*{Second derivation: a wave in a polarized medium}

\paragraph{The variables.} Now treat the field classically and the atoms as a continuous medium. Write the mean dipole of an atom and the field along $x$ as
\begin{equation}
p=d\,b\,e^{i(kz-\omega t)}+{\rm c.c.},\qquad
E=\frac{\hbar}{d}\,f\,e^{i(kz-\omega t)}+{\rm c.c.}
\end{equation}
In this route the prepared state is a product state, with each atom in a coherent superposition of its two levels; the fixed-$m$ state of the first route has no mean dipole. Initially $b=b_0$ is uniform inside the cylinder, and $f=0$. For weak excitation $|b|^2\ll1$ is then the excited population.

\paragraph{The damping is found separately.} A dipole of amplitude $2d|b|$ radiates the Larmor power $\omega^4d^2|b|^2/(3\pi\varepsilon_0c^3)$. Equating this to $\hbar\omega\Gamma|b|^2$ gives $\Gamma=k^3d^2/(3\pi\varepsilon_0\hbar)$ without counting modes. With this damping and the interaction $-pE$, the amplitude obeys, in the rotating-wave approximation,
\begin{equation}\label{eq:b}
\partial_tb=if-\tfrac12\Gamma b .
\end{equation}

\paragraph{One constant couples field and medium.} Take the field as transverse, so that $(\nabla^2-c^{-2}\partial_t^2)E=n\,\partial_t^2p/(\varepsilon_0c^2)$. Assume that the envelopes vary slowly over a wavelength and a period. On the left, drop the second derivatives of $f$ in $z$ and $t$. On the right, replace $\partial_t^2$ by $-\omega^2$. Inside the cylinder the result is
\begin{equation}\label{eq:f}
\Big(\partial_t+c\,\partial_z-\frac{ic}{2k}\nabla_\perp^2\Big)f=iGb,\qquad
G=\frac{n\omega d^2}{2\varepsilon_0\hbar}=\frac{3n\lambda^2c\Gamma}{8\pi}.
\end{equation}
Outside it the source vanishes. No wave enters from the left, so $f=0$ at $z=0$. The constant $G$ is a squared frequency and contains neither $a$ nor $L$.

\paragraph{Each slice is driven by the slices behind it.} If $b$ changes little during a transit, $\partial_tf$ may be dropped once $t>L/c$. Equation~\eqref{eq:f} is then solved by the Fresnel propagator $K$, which reduces to a transverse delta function as $s\to0$:
\begin{equation}\label{eq:K}
\begin{aligned}
f(\boldsymbol\rho,z)&=\frac{iG}{c}\int_0^zdz'\int d^2\rho'\,K(\boldsymbol\rho-\boldsymbol\rho',z-z')\,b(\boldsymbol\rho',z'),\\
K(\boldsymbol\rho,s)&=\frac{k}{2\pi is}\,e^{ik\rho^2/2s}.
\end{aligned}
\end{equation}
By Eq.~\eqref{eq:b}, this field changes the population at the rate $2\operatorname{Re}(ib^*f)$. Insert the uniform $b_0$ and average over the cylinder. Pairs of slices a distance $s=\xi L$ apart occur with weight $1-\xi$, so the collective decay rate is
\begin{equation}\label{eq:h2def}
N\mu\Gamma=\frac{GL}{c}\,h_2,\qquad
h_2=2\int_0^1d\xi\,(1-\xi)\operatorname{Re}T(\xi L).
\end{equation}
Here $T(s)=A^{-1}\int d^2\rho\int d^2\rho'\,K(\boldsymbol\rho-\boldsymbol\rho',s)$, with both integrals over the disc, is the overlap of the disc with its own diffracted field. The prefactor is $GL/c=3n\lambda^2L\Gamma/(8\pi)=N\mu_{\rm w}\Gamma$, so $\mu=\mu_{\rm w}h_2$.

\paragraph{The overlap is plane geometry.} Two discs whose centres are $\rho=2aw$ apart, with $0\le w\le1$, share the fraction
\begin{equation}
O=\frac2\pi\Big(\arccos w-w\sqrt{1-w^2}\Big),\qquad
\frac{dO}{dw}=-\frac4\pi\sqrt{1-w^2},
\end{equation}
of their area, and $T=\int d^2\rho\,K\,O$. Since $2\pi\rho K\,d\rho=-d(e^{ik\rho^2/2s})$ and $k\rho^2/2s=4\mathcal Fw^2/\xi$, one integration by parts gives
\begin{equation}\label{eq:T}
\operatorname{Re}T=1-\frac4\pi\int_0^1dw\,\sqrt{1-w^2}\,\cos\frac{4\mathcal Fw^2}{\xi}.
\end{equation}
The weight $(4/\pi)\sqrt{1-w^2}$ integrates to one. Exchanging the order of integration in Eq.~\eqref{eq:h2def} therefore yields
\begin{equation}\label{eq:h2}
h_2(\mathcal F)=\frac4\pi\int_0^1dw\,\sqrt{1-w^2}\;Q(4\mathcal Fw^2),
\end{equation}
\begin{equation}\label{eq:Q}
\begin{aligned}
Q(\beta)&=2\int_0^1d\xi\,(1-\xi)\Big(1-\cos\frac\beta\xi\Big)\\
&=1-\cos\beta-\beta\sin\beta+\beta(\pi-2\operatorname{Si}\beta)+\beta^2\operatorname{Ci}\beta .
\end{aligned}
\end{equation}
The last line follows by integrating by parts in the variable $1/\xi$. The sine and cosine integrals are $\operatorname{Si}\beta=\int_0^\beta dx\,\sin x/x$ and $\operatorname{Ci}\beta=-\int_\beta^\infty dx\,\cos x/x$.

\paragraph{The two limits again.} For $\mathcal F\to\infty$ the oscillating term in Eq.~\eqref{eq:T} vanishes by the Riemann--Lebesgue lemma. Every slice then receives the undiffracted field of all earlier slices, $h_2\to1$, and
\begin{equation}\label{eq:tauR}
\mu=\mu_{\rm w},\qquad \frac1{\tau_R}=\frac{GL}{c}.
\end{equation}
The leading correction comes from the stationary point $w=0$, where a Fresnel integral gives $\operatorname{Re}T\simeq1-\sqrt{\xi/(2\pi\mathcal F)}$. Consequently $h_2\simeq1-8/(15\sqrt{2\pi\mathcal F})$: the wide limit is approached as an inverse square root.

For $\mathcal F\to0$ use $Q(\beta)\simeq\pi\beta$ and $\int_0^1w^2\sqrt{1-w^2}\,dw=\pi/16$. This gives $h_2\to\pi\mathcal F$, and $\pi\mathcal F\mu_{\rm w}=3\lambda/(8L)$ completes Eq.~\eqref{eq:mu}. By Eq.~\eqref{eq:T}, $\operatorname{Re}T$ falls towards zero when $s\gg ka^2$. In the prepared state, an atom in a needle is therefore damped by the atoms within a distance of order $ka^2$ behind it, however long the needle is.

\paragraph{The cooperation time is an oscillation time.} For a wide sample drop $\nabla_\perp^2$ from Eq.~\eqref{eq:f}, restore $\partial_tf$, and take $\Gamma t\ll1$. The influence of the entrance face travels at speed $c$, so the region $z>ct$ remains uniform. There $\partial_tb=if$ and $\partial_tf=iGb$, with the solution
\begin{equation}\label{eq:cos}
b=b_0\cos(\sqrt G\,t),\qquad f=i\sqrt G\,b_0\sin(\sqrt G\,t).
\end{equation}
The population falls as $1-Gt^2$ at first. Hence $\tau_C=G^{-1/2}$, and Eq.~\eqref{eq:tauR} turns this into $\tau_C=\sqrt{\tau_RL/c}$. If $L>\pi c\tau_C/2$, the far part of the sample gives all its excitation to the field at $t=\pi\tau_C/2$. Making the sample longer at fixed density does not shorten this time.

\paragraph{The decay is not exponential.} The field in Eq.~\eqref{eq:K} grows along $z$, so a uniform $b$ does not stay uniform. For a wide sample with $\partial_tf$ dropped, put $\zeta=z/L$ and $b=b_0e^{-\Gamma t/2}\psi$. Then $\tau_R\,\partial_t\psi=-\int_0^\zeta\psi\,d\zeta'$. Iteration from $\psi=1$ produces the series $\sum_j(-\zeta t/\tau_R)^j/(j!)^2$, which is $J_0(2\sqrt{\zeta t/\tau_R})$. The mean population is
\begin{equation}\label{eq:pop}
\int_0^1d\zeta\,\frac{|b|^2}{|b_0|^2}=e^{-\Gamma t}\big[J_0^2(X)+J_1^2(X)\big],\qquad X=2\sqrt{t/\tau_R}.
\end{equation}
The bracket begins as $1-t/\tau_R$ and approaches $\pi^{-1}\sqrt{\tau_R/t}$ for $t\gg\tau_R$. Thus $1/\tau_R$ is an initial slope.

\paragraph{Strong excitation brings no new constant.} Let $b=\tfrac12\sin\chi$, where the Bloch angle $\chi$ gives the excited population $\sin^2(\chi/2)$. The undamped Bloch equation $\partial_tb=if\cos\chi$ is satisfied by $f=-\tfrac i2\partial_t\chi$. For a wide sample Eq.~\eqref{eq:f} becomes
\begin{equation}\label{eq:sg}
(\partial_t+c\,\partial_z)\,\partial_t\chi=-\frac{\sin\chi}{\tau_C^2}.
\end{equation}
In the uniform region a small departure from full inversion, $\chi=\pi$, grows as $\cosh(t/\tau_C)$. If instead the transit is fast and the prepared $\chi$ is uniform, then initially $\partial_t\chi=-(\zeta/\tau_R)\sin\chi$. Averaging the loss of population over $\zeta$ gives the initial emission rate $N\sin^2\chi/(4\tau_R)$. With $m=N\sin^2(\chi/2)$ this equals $\mu_{\rm w}\Gamma m(N-m)$, the pair term of Eq.~\eqref{eq:rate}.

\section*{What each route assumes}

\paragraph{Shared premises.} Both routes use two-level atoms at rest, dipoles perpendicular to the axis, a uniform cylinder, the dipole and rotating-wave approximations, and the phase $e^{ikz}$. Equation~\eqref{eq:mu} rests on $kL\gg1$ and $ka\gg1$. Equation~\eqref{eq:times} rests in addition on $\mathcal F\gg1$; at other Fresnel numbers the initial collective decay time is $\tau_R/h_1(\mathcal F)$.

\paragraph{The mode sum.} The field is quantized, the atoms are discrete, and their positions are independent. The result is an average over those positions. The coupling is treated in lowest order, so Eq.~\eqref{eq:rate} is the rate in the prepared state and Eq.~\eqref{eq:P} requires $P\ll1$ and $\Gamma t\ll1$. The restriction $|\delta|\ll\omega$ adds $\omega t\gg1$. No small angle is assumed up to and including Eq.~\eqref{eq:full}, which therefore connects the small sample, $\mu=1$, with both extended limits. The single-atom term and the count $N-1$ emerge from the calculation itself.

\paragraph{The wave equation.} The field is classical, the medium is continuous, and each atom is driven by the macroscopic field. The continuum puts $N$ in place of $N-1$, and single-atom damping is supplied separately. The envelope is slow, paraxial and forward-running from the start, which requires $ka\gg1$, $kL\gg1$ and $\omega\tau_C\gg1$. In return the envelope equations are solved without an expansion in the coupling, which gives Eqs.~\eqref{eq:cos} and \eqref{eq:pop}. The atoms are prepared in a product of coherent superpositions, and the source is their mean dipole. Full inversion with no field is thus a stationary solution of Eq.~\eqref{eq:sg}, whereas Eq.~\eqref{eq:rate} gives the rate $N\Gamma$ at $m=N$.

\paragraph{Why they agree at every Fresnel number.} The transverse Fourier transform of $K$ is $e^{-iq_\perp^2s/2k}$. Parseval's theorem then gives
\begin{equation}
\operatorname{Re}T(\xi L)=2\int_0^\infty\frac{dv}{v}\,J_1^2(v)\cos\frac{v^2\xi}{4\mathcal F}.
\end{equation}
Insert this in Eq.~\eqref{eq:h2def} and use $2\int_0^1(1-\xi)\cos(2y\xi)\,d\xi=\operatorname{sinc}^2y$. The result is Eq.~\eqref{eq:h1}, so $h_1=h_2\equiv h$. The routes also agree during the transit. For a wide sample and to first order in $G$, Eq.~\eqref{eq:f} gives $f=iGb_0\min(t,z/c)$. Averaging the resulting loss over $z$ and integrating over time reproduces both lines of Eq.~\eqref{eq:P}.

\paragraph{One condition in two forms.} For a wide sample the first route has a constant rate in the window $L/c\ll t\ll\tau_R$. The second drops $\partial_tf$ when the transit is short compared with the decay. With $\Gamma\tau_R\ll1$, both demand $L/c\ll\tau_R$. Since $\tau_C$ is the geometric mean of these two times,
\begin{equation}
\frac{L/c}{\tau_R}=\Big(\frac{L}{L_C}\Big)^2,\qquad L_C=c\,\tau_C .
\end{equation}
The initial rate $1/\tau_R$ therefore describes wide samples much shorter than the cooperation length $L_C$. At $L=L_C$ the times $L/c$, $\tau_C$ and $\tau_R$ coincide.

\paragraph{The premises in a model rubidium cloud.} Represent an elongated cold Rb cloud by two-level atoms with $\lambda=780$ nm. Assume a lifetime $1/\Gamma=25$ ns, a density $n=10^{12}\ {\rm cm^{-3}}$, a length $L=1$ mm and four radii. The assumed radii are $a=2$, $5$, $15$ and $50\ \mu$m. All results are those of this model. Here $kL=8060$, and the smallest radius has $ka=16.1$. Equation~\eqref{eq:times} gives $\tau_R=344$ ps and $\tau_C=33.9$ ps, against a transit time of $3.34$ ps. The cooperation length is $10.2$ mm and $(L/L_C)^2=0.0097$, so the transit is short compared with the decay. The table uses $\mu=\mu_{\rm w}h$ with $h$ from Eqs.~\eqref{eq:h2} and \eqref{eq:Q}.

\begin{center}
\begin{tabular}{cccccc}
assumed $a$ ($\mu$m) & $\mathcal F$ & $N\mu$ & $\mu/\mu_{\rm w}$ & $\mu/\mu_{\rm n}$ & $1/(N\mu\Gamma)$ (ns)\\ \hline
$2$ & $0.0161$ & $3.48$ & $0.0479$ & $0.946$ & $7.19$\\
$5$ & $0.101$ & $18.0$ & $0.248$ & $0.783$ & $1.39$\\
$15$ & $0.906$ & $56.2$ & $0.774$ & $0.272$ & $0.445$\\
$50$ & $10.1$ & $67.7$ & $0.933$ & $0.0295$ & $0.369$
\end{tabular}
\end{center}

The needle formula exceeds $\mu$ by $5.7$ per cent for the thinnest cloud, and the wide-sample formula exceeds it by $7.2$ per cent for the thickest. The two formulas cross at $\mathcal F=1/\pi$, here at $a=8.89\ \mu$m, where $\mu$ is $0.545$ times their common value. Widening the cloud at fixed density and length raises $N\mu$ towards the bound $1/(\Gamma\tau_R)=72.6$.